**Kroemer's offset formula from simulated capacitance-voltage data**

The program tests $\Delta E_c=\frac{q^2}{\epsilon}\int(N_d-\hat n)(\hat x-x_i)\,d\hat x+kT\ln\frac{N_1N_{c2}}{N_2N_{c1}}$ for a gated n-N heterojunction. Here $\hat n$ and $\hat x$ are the apparent density and depth from $C(V)$, $x_i$ is the interface depth, $N_d$ is the donor density with values $N_1$ and $N_2$ in the two layers, and $N_{c1},N_{c2}$ are the effective densities of states. The capacitance comes from numerical solutions of the nonlinear Poisson equation, not from the formula. The program asserts that the apparent profile has the interface charge and dipole of the separately computed ungated junction, although its peak is lower. It also asserts that each depletion edge adds $kT$ and that the electrons removed between the end states have the count and first moment given by the apparent profile. For rough GaAs/AlGaAs parameters, the recovered offset is 0.1600 eV, equal to the input. With a degenerate bulk the logarithm errs by 3.4 meV, and free energies per electron remove this error. In a model with isolated donor levels, degeneracy, donor occupation and unequal permittivities together shift the example's offset by 2.8 meV. That model is only illustrative here, because $N_1$ exceeds the Mott density of GaAs, roughly $1.7\times10^{16}$ cm$^{-3}$, and most of its 1.8 meV donor term remains even at zero binding energy. Over the full sweep, a 1% error in $N_2$ shifts the offset by 11.5 meV.

## Numerical verification

```python
"""Kroemer's capacitance-voltage formula for a conduction-band offset.

Result under test, for a gated n-N heterojunction with interface depth xi:
  sheet charge / q = integral of (n_app - Nd) dx
  offset = (q^2/eps) * integral of (Nd - n_app)(x - xi) dx
           + kT ln[N1 Nc2 / (N2 Nc1)]
n_app is the apparent density from C(V), at apparent depth eps/C.
Nd: donor density (N1 gate side, N2 deep side); Nc: effective density of states;
offset: Ec(deep) - Ec(gate side) at the interface. The C(V) data come from
numerical solutions of the nonlinear Poisson equation, not from the formula.
For general statistics the logarithm becomes a difference of f = mu - P/N,
the free energy per electron (mu: Fermi level from Ec, P: electron pressure).
Internal units: SI, with potentials in volts and energies in eV.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, eps0, hbar, m_e = const.e, const.epsilon_0, const.hbar, const.m_e
temperature = 300.0
kT = const.k * temperature / q
hartree = const.physical_constants["Hartree energy in eV"][0]
rydberg = hartree / 2
nm = 1e-9
per_cm3 = 1e6
per_cm2 = 1e4

# Fermi-Dirac integrals by quadrature in y = sqrt(energy / kT)
y = np.linspace(0.0, 9.0, 901)


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * trapezoid(y**2 / (1 + np.exp(y**2 - eta)), y)


def fermi_three_half(eta):
    return 8 / (3 * np.sqrt(np.pi)) * trapezoid(
        y**4 / (1 + np.exp(y**2 - eta)), y)


eta_table = np.linspace(-12, 12, 481)
log_ratio = CubicSpline(
    eta_table, [np.log(fermi_half(e)) - e for e in eta_table])
log_ratio_slope = log_ratio.derivative()


def electrons(eta, Nc, Nd, binding, fermi):
    """Electron density (free plus donor-bound) and its derivative in eta."""
    if fermi:
        inside = np.clip(eta, -12, 12)
        density = Nc * np.exp(eta + log_ratio(inside))
        slope = density * (1 + log_ratio_slope(inside))
    else:
        density = Nc * np.exp(eta)
        slope = density
    if binding is not None:
        weight = 2 * np.exp(eta + binding / kT)
        filling = weight / (1 + weight)
        density = density + Nd * filling
        slope = slope + Nd * filling * (1 - filling)
    return density, slope


def bulk_eta(N, Nc, binding=None, fermi=False):
    return brentq(
        lambda e: electrons(e, Nc, N, binding, fermi)[0] / N - 1, -15, 10)


def free_energy(N, Nc, binding=None, fermi=False):
    """mu - P/N in eV for a neutral bulk with donor density N."""
    eta = bulk_eta(N, Nc, binding, fermi)
    pressure = Nc * (fermi_three_half(eta) if fermi else np.exp(eta))
    if binding is not None:
        pressure += N * np.log(1 + 2 * np.exp(eta + binding / kT))
    return kT * (eta - pressure / N)


def make_structure(xi, length, spacing, N, Nc, kappa, offset, sheet,
                   binding=None, fermi=False):
    """Grid with the interface midway between two nodes."""
    h = xi / (round(xi / spacing) + 0.5)
    x = h * np.arange(int(length / h))
    deep = x > xi

    def pick(pair):
        return np.where(deep, pair[1], pair[0]).astype(float)

    kap = pick(kappa)
    face = 2 * kap[1:] * kap[:-1] / (kap[1:] + kap[:-1])
    donors = pick(N)
    fixed = donors.copy()
    first_deep = int(np.argmax(deep))
    fixed[first_deep - 1:first_deep + 1] += sheet / (2 * h)
    bind = (None, None) if binding is None else binding
    level = [kT * bulk_eta(N[0], Nc[0], bind[0], fermi),
             offset + kT * bulk_eta(N[1], Nc[1], bind[1], fermi)]
    return SimpleNamespace(
        x=x, h=h, xi=xi, face=face, donors=donors, fixed=fixed,
        Nc=pick(Nc), step=pick((0.0, offset)), level=level,
        flat=pick(level), fermi=fermi, kappa=kappa,
        binding=None if binding is None else pick(binding))


def density(s, phi):
    n, slope = electrons((phi - s.step) / kT, s.Nc, s.donors,
                         s.binding, s.fermi)
    return n, slope / kT


def solve_poisson(s, left_potential, start):
    """Newton solution with fixed left potential and neutral right bulk."""
    phi = start.copy()
    phi[0] = left_potential
    coupling = s.face / s.h**2
    band = np.zeros((3, len(phi) - 2))
    band[0, 1:] = coupling[1:-1]
    band[2, :-1] = coupling[1:-1]
    for _ in range(150):
        n, slope = density(s, phi)
        residual = (np.diff(coupling * np.diff(phi))
                    + q / eps0 * (s.fixed - n)[1:-1])
        band[1] = -(coupling[1:] + coupling[:-1]) - q / eps0 * slope[1:-1]
        change = solve_banded((1, 1), band, -residual)
        phi[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def gate_charge(s, phi):
    """Magnitude of the gate charge per area."""
    n0 = density(s, phi)[0][0]
    return (eps0 * s.face[0] * (phi[1] - phi[0]) / s.h
            + q * (s.fixed[0] - n0) * s.h / 2)


def sweep(s, barrier, bias):
    """Capacitance dQ/dV by central differences, and the two end states."""
    dv = 1e-3
    phi = solve_poisson(s, -barrier - bias[0], s.flat)
    first = phi.copy()
    cap = []
    for v in bias:
        phi = solve_poisson(s, -barrier - v + dv, phi)
        low = gate_charge(s, phi)
        phi = solve_poisson(s, -barrier - v - dv, phi)
        cap.append((gate_charge(s, phi) - low) / (2 * dv))
    last = solve_poisson(s, -barrier - bias[-1], phi)
    return np.array(cap), first, last


def apparent_profile(bias, cap, kappa):
    eps = kappa * eps0
    slope = np.gradient(1 / cap**2, bias, edge_order=2)
    return eps / cap, 2 / (q * eps * slope)


def moments(depth, n_app, xi, N, kappa):
    """Sheet density and dipole potential from an apparent profile."""
    left, right = xi - depth[0], depth[-1] - xi
    sheet = trapezoid(n_app, depth) - N[0] * left - N[1] * right
    first = (N[1] * right**2 - N[0] * left**2) / 2
    first -= trapezoid(n_app * (depth - xi), depth)
    return sheet, q * first / (kappa * eps0)


def log_term(N, Nc):
    return kT * np.log(N[0] * Nc[1] / (N[1] * Nc[0]))


# ---------------- worked example: rough GaAs / Al0.2Ga0.8As values ----------
mass = (0.067, 0.084)
Nc = tuple(2 * (m * m_e * const.k * temperature
                / (2 * np.pi * hbar**2))**1.5 for m in mass)
N = (3e16 * per_cm3, 2e16 * per_cm3)
kappa = 12.9
kappa_deep = 12.3
eps = kappa * eps0
xi = 500 * nm
offset = 0.16
sheet = 5e10 * per_cm2
barrier = 0.80
rough_breakdown = 0.4  # MV/cm, rough
bias = np.linspace(0.0, 10.0, 501)

s = make_structure(xi, 1150 * nm, 0.5 * nm, N, Nc, (kappa, kappa),
                   offset, sheet)
cap, state_a, state_b = sweep(s, barrier, bias)
depth, n_app = apparent_profile(bias, cap, kappa)
app_sheet, app_dipole = moments(depth, n_app, xi, N, kappa)
found = app_dipole + log_term(N, Nc)

# ungated junction: true profile and its moments
phi_true = solve_poisson(s, s.level[0], s.flat)
n_true = density(s, phi_true)[0]
true_sheet = np.sum(n_true - s.donors) * s.h
true_dipole = q / eps * np.sum((s.donors - n_true) * (s.x - xi)) * s.h
built_in = s.level[1] - s.level[0]

assert np.all(np.diff(depth) > 0) and np.all(n_app > 0)
assert abs(true_sheet / sheet - 1) < 0.01
assert abs(app_sheet / sheet - 1) < 0.02
assert abs(true_dipole - built_in) < 5e-4
assert abs(app_dipole - true_dipole) < 5e-4
assert abs(found - offset) < 5e-4
# the profiles themselves differ: only sheet charge and dipole agree
assert n_true.max() > 1.2 * n_app.max()

# electrons removed between the end states, counted directly
removed = density(s, state_a)[0] - density(s, state_b)[0]
count_direct = np.sum(removed) * s.h
count_app = trapezoid(n_app, depth)
moment_direct = q / eps * np.sum(removed * s.x) * s.h
moment_app = q / eps * trapezoid(n_app * depth, depth)
assert abs(count_app / count_direct - 1) < 1e-3
assert abs(moment_app / moment_direct - 1) < 1e-3
assert abs(moment_direct / (bias[-1] - bias[0]) - 1) < 1e-3

# each depletion edge adds kT to the potential of an abrupt edge
edge_1 = (s.level[0] - state_a[0]) - q * N[0] * depth[0]**2 / (2 * eps)
abrupt_b = q / eps * (N[0] * xi**2 / 2 + N[1] * (depth[-1]**2 - xi**2) / 2
                      + sheet * xi)
edge_2 = (s.level[1] - state_b[0]) - abrupt_b
assert abs(edge_1 - kT) < 5e-4 and abs(edge_2 - kT) < 5e-4

# ---------------- degenerate bulk, offset of opposite sign ------------------
N_heavy = (4e17 * per_cm3, 1e17 * per_cm3)
offset_heavy = -0.10
bias_heavy = np.linspace(0.0, 10.0, 501)
heavy = make_structure(140 * nm, 500 * nm, 0.25 * nm, N_heavy, Nc,
                       (kappa, kappa), offset_heavy, sheet, fermi=True)
cap_h, _, _ = sweep(heavy, barrier, bias_heavy)
depth_h, n_h = apparent_profile(bias_heavy, cap_h, kappa)
dipole_h = moments(depth_h, n_h, heavy.xi, N_heavy, kappa)[1]
heavy_log = dipole_h + log_term(N_heavy, Nc)
heavy_free = (dipole_h + free_energy(N_heavy[0], Nc[0], fermi=True)
              - free_energy(N_heavy[1], Nc[1], fermi=True))
assert abs(heavy_free - offset_heavy) < 5e-4
assert abs(heavy_log - offset_heavy) > 2e-3

# ---------------- neglected effects, all acting together --------------------
binding = (rydberg * mass[0] / kappa**2, rydberg * mass[1] / kappa_deep**2)
real = make_structure(xi, 1150 * nm, 0.5 * nm, N, Nc, (kappa, kappa_deep),
                      offset, sheet, binding=binding, fermi=True)
cap_r, _, _ = sweep(real, barrier, bias)
depth_r, n_r = apparent_profile(bias, cap_r, kappa)
plateau = (np.mean(n_r[2:10]), np.mean(n_r[-10:-2]))
dipole_r = moments(depth_r, n_r, xi, plateau, kappa)[1]
error_all = dipole_r + log_term(plateau, Nc) - offset
f_fermi = (free_energy(N[0], Nc[0], fermi=True)
           - free_energy(N[1], Nc[1], fermi=True))
f_full = (free_energy(N[0], Nc[0], binding[0], True)
          - free_energy(N[1], Nc[1], binding[1], True))
error_fermi = log_term(N, Nc) - f_fermi
error_binding = f_fermi - f_full
error_kappa = kT * np.log(kappa / kappa_deep)
error_sum = error_fermi + error_binding + error_kappa
assert abs(plateau[1] / (N[1] * kappa_deep / kappa) - 1) < 2e-3
assert abs(error_all - error_sum) < 5e-4
assert abs(error_all) > 1e-3

# errors of the analyst's inputs
N_wrong = (N[0], 1.01 * N[1])
error_doping = (moments(depth, n_app, xi, N_wrong, kappa)[1]
                + log_term(N_wrong, Nc) - found)
error_depth = moments(depth, n_app, xi + nm, N, kappa)[1] - app_dipole

# field, gate tunnelling and confinement in the notch
peak_field = gate_charge(s, state_b) / eps
wkb = (4 * np.sqrt(2 * mass[0] * m_e) * (barrier * q)**1.5
       / (3 * hbar * q * peak_field))
gate_side = s.x < xi
notch_field = np.max(np.diff(phi_true[gate_side])) / s.h
airy = -ai_zeros(1)[0][0]
confinement = (airy * (hbar**2 / (2 * mass[0] * m_e))**(1 / 3)
               * (q * notch_field)**(2 / 3) / q)
notch_depth = np.max(phi_true[gate_side]) - s.level[0]
assert peak_field / 1e8 < rough_breakdown

unit_n = 1e16 * per_cm3
unit_s = 1e10 * per_cm2
debye = [np.sqrt(eps * kT / (q * n)) / nm for n in N]
print(f"temperature {temperature:.0f} K, kT {kT*1e3:.2f} meV")
print(f"masses {mass[0]}, {mass[1]} m_e; kappa {kappa}")
print(f"Nc1, Nc2: {Nc[0]/unit_n:.1f}, {Nc[1]/unit_n:.1f} 1e16 cm^-3")
print(f"N1, N2: {N[0]/unit_n:.1f}, {N[1]/unit_n:.1f} 1e16 cm^-3")
print(f"Debye lengths 1, 2: {debye[0]:.1f}, {debye[1]:.1f} nm")
print(f"interface depth {xi/nm:.0f} nm, gate barrier {barrier:.2f} eV")
print(f"input offset {offset:.4f} eV")
print(f"input sheet density {sheet/unit_s:.2f} 1e10 cm^-2")
print(f"bias range {bias[0]:.1f} to {bias[-1]:.1f} V")
print(f"C at ends: {cap[0]*1e5:.2f}, {cap[-1]*1e5:.2f} nF/cm^2")
print(f"apparent depth at ends: {depth[0]/nm:.1f}, {depth[-1]/nm:.1f} nm")
print("x-xi (nm), true n, apparent n (1e16 cm^-3):")
for d in (-120, -60, -20, -5, 5, 20, 60, 120, 180):
    t = np.interp(xi + d * nm, s.x, n_true) / unit_n
    a = np.interp(xi + d * nm, depth, n_app) / unit_n
    print(f"  {d:5d}  {t:8.3f}  {a:8.3f}")
print(f"largest true n on grid {n_true.max()/unit_n:.2f} 1e16 cm^-3")
print(f"peak apparent n {n_app.max()/unit_n:.2f} 1e16 cm^-3")
print(f"apparent peak at x-xi = {(depth[np.argmax(n_app)]-xi)/nm:.1f} nm")
print(f"sheet density, true profile {true_sheet/unit_s:.3f} 1e10 cm^-2")
print(f"sheet density, apparent {app_sheet/unit_s:.3f} 1e10 cm^-2")
print(f"built-in potential from bulk levels {built_in:.5f} V")
print(f"dipole potential, true profile {true_dipole:.5f} V")
print(f"dipole potential, apparent {app_dipole:.5f} V")
print(f"logarithmic term {log_term(N, Nc):.5f} eV")
print(f"recovered offset {found:.5f} eV = {found/hartree:.6f} hartree")
print(f"removed electrons, direct {count_direct/unit_s:.2f} 1e10 cm^-2")
print(f"removed electrons, C-V {count_app/unit_s:.2f} 1e10 cm^-2")
print(f"their moment, direct {moment_direct:.4f} V")
print(f"their moment, C-V {moment_app:.4f} V")
print(f"edge terms 1, 2: {edge_1*1e3:.2f}, {edge_2*1e3:.2f} meV")
print(f"heavy doping: N1 {N_heavy[0]/unit_n:.0f}, "
      f"N2 {N_heavy[1]/unit_n:.0f} 1e16 cm^-3")
print(f"heavy doping: input offset {offset_heavy:.4f} eV")
print(f"heavy doping: with logarithm {heavy_log:.5f} eV")
print(f"heavy doping: with free energies {heavy_free:.5f} eV")
print(f"deep-layer kappa in full model {kappa_deep}")
print(f"donor binding 1, 2: {binding[0]*1e3:.2f}, {binding[1]*1e3:.2f} meV")
print(f"offset error, degeneracy {error_fermi*1e3:.2f} meV")
print(f"offset error, isolated-donor model {error_binding*1e3:.2f} meV")
print(f"offset error, permittivity {error_kappa*1e3:.2f} meV")
print(f"sum of these three {error_sum*1e3:.2f} meV")
print(f"error found in full simulation {error_all*1e3:.2f} meV")
print(f"offset error, N2 1% too high {error_doping*1e3:.2f} meV")
print(f"offset error, xi 1 nm too deep {error_depth*1e3:.2f} meV")
print(f"peak field {peak_field/1e8:.3f} MV/cm")
print(f"rough breakdown field {rough_breakdown:.1f} MV/cm")
print(f"gate tunnelling exponent (WKB, at Fermi level) {wkb:.1f}")
print(f"notch field on grid {notch_field/1e8:.4f} MV/cm")
print(f"notch depth on grid {notch_depth*1e3:.1f} meV")
print(f"triangular-well ground energy {confinement*1e3:.1f} meV")
print("success")
```

Running it gives:

```
temperature 300 K, kT 25.85 meV
masses 0.067, 0.084 m_e; kappa 12.9
Nc1, Nc2: 43.5, 61.1 1e16 cm^-3
N1, N2: 3.0, 2.0 1e16 cm^-3
Debye lengths 1, 2: 24.8, 30.4 nm
interface depth 500 nm, gate barrier 0.80 eV
input offset 0.1600 eV
input sheet density 5.00 1e10 cm^-2
bias range 0.0 to 10.0 V
C at ends: 62.40, 14.47 nF/cm^2
apparent depth at ends: 183.0, 789.4 nm
x-xi (nm), true n, apparent n (1e16 cm^-3):
   -120     3.032     3.042
    -60     3.387     3.458
    -20     5.848     5.245
     -5    11.860     5.578
      5     0.076     4.287
     20     0.195     2.362
     60     0.898     0.948
    120     1.767     1.452
    180     1.965     2.000
largest true n on grid 17.77 1e16 cm^-3
peak apparent n 5.74 1e16 cm^-3
apparent peak at x-xi = -9.6 nm
sheet density, true profile 5.000 1e10 cm^-2
sheet density, apparent 5.000 1e10 cm^-2
built-in potential from bulk levels 0.14075 V
dipole potential, true profile 0.14075 V
dipole potential, apparent 0.14075 V
logarithmic term 0.01925 eV
recovered offset 0.16000 eV = 0.005880 hartree
removed electrons, direct 157.97 1e10 cm^-2
removed electrons, C-V 157.97 1e10 cm^-2
their moment, direct 10.0000 V
their moment, C-V 10.0000 V
edge terms 1, 2: 25.85, 25.85 meV
heavy doping: N1 40, N2 10 1e16 cm^-3
heavy doping: input offset -0.1000 eV
heavy doping: with logarithm -0.10340 eV
heavy doping: with free energies -0.09998 eV
deep-layer kappa in full model 12.3
donor binding 1, 2: 5.48, 7.55 meV
offset error, degeneracy -0.17 meV
offset error, isolated-donor model 1.78 meV
offset error, permittivity 1.23 meV
sum of these three 2.84 meV
error found in full simulation 2.81 meV
offset error, N2 1% too high 11.49 meV
offset error, xi 1 nm too deep 0.69 meV
peak field 0.299 MV/cm
rough breakdown field 0.4 MV/cm
gate tunnelling exponent (WKB, at Fermi level) 42.4
notch field on grid 0.0256 MV/cm
notch depth on grid 46.0 meV
triangular-well ground energy 36.3 meV
success
```
